# Galvanic decay length beneath a thin electrolyte film, derived two ways, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: charge balance over the film thickness

A metal surface is covered by an electrolyte film of conductivity $\kappa$ and thickness $d$. Near its rest potential the surface resists the passage of current with an area-specific polarisation resistance $R$. A galvanic disturbance applied at one place then dies away along the film as $e^{-x/L}$, with

$$L=\sqrt{\kappa\,d\,R}.\tag{1}$$

The units agree: $(\mathrm{S/m})(\mathrm{m})(\Omega\,\mathrm{m^2})=\mathrm{m^2}$. The result holds for a thin film, $d\ll\kappa R$, and for a disturbance small enough that the interface responds linearly. Both conditions are made quantitative below.

### Geometry, signs and the interface law

Let $x$ run along the surface and $z$ upward from the metal at $z=0$ to the air at $z=d$. Nothing varies in the third direction, so currents along the film are given per unit length in that direction. The metal is a good conductor at a single potential $\phi_m$. The potential in the solution is $\phi(x,z)$.

The rest potential $E$ is the value of $\phi_m-\phi$, taken at the interface, at which the net interface current vanishes. The overpotential is the departure from it,

$$\eta=\phi_m-\phi(x,0)-E=\Phi-\phi(x,0),\qquad \Phi=\phi_m-E .\tag{2}$$

Thus $\Phi$ is the solution potential above an undisturbed surface. The interface current density $i$ is counted positive from metal to solution, so a positive $i$ is a net anodic current.

A corroding surface carries two opposed reactions, metal dissolution and a cathodic reaction such as oxygen reduction. If each follows a Tafel law,

$$i(\eta)=i_{\rm corr}\left(e^{\eta/\beta_a}-e^{-\eta/\beta_c}\right).\tag{3}$$

Here $i_{\rm corr}$ is the size of each partial current at rest. The constants $\beta_a$ and $\beta_c$ are the voltages that change a branch by a factor $e$; a slope quoted per decade is larger by $\ln 10$. Expanding both exponentials to second order gives

$$i=i_{\rm corr}\left(\frac1{\beta_a}+\frac1{\beta_c}\right)\eta+\frac{i_{\rm corr}}2\left(\frac1{\beta_a^2}-\frac1{\beta_c^2}\right)\eta^2+\dots$$

The constant terms have cancelled, as they must at the rest potential. The coefficient of $\eta$ defines the polarisation resistance:

$$\frac1R=i_{\rm corr}\left(\frac1{\beta_a}+\frac1{\beta_c}\right),\qquad i\simeq\frac{\eta}{R}.\tag{4}$$

The difference of squares in the second term factorises, so that term divided by the first is $\tfrac12(1/\beta_a-1/\beta_c)\eta$. The linear law therefore needs $|\eta|$ to be small beside the Tafel constants. If the two constants are equal the quadratic term vanishes, but a cubic term remains. Equation (1) does not depend on the form (3): for any other smooth kinetics, $1/R$ is the slope of the current curve at rest, provided that slope is positive.

### The balance

Take the film to have uniform composition, so that Ohm's law holds without a diffusion contribution. The current carried along the film in the $+x$ direction is

$$I(x)=-\kappa\int_0^d\frac{\partial\phi}{\partial x}\,dz=-\kappa d\,\frac{d\bar\phi}{dx},\qquad \bar\phi(x)=\frac1d\int_0^d\phi\,dz.\tag{5}$$

Consider the piece of film between $x$ and $x+\delta x$. A current $I(x)$ enters from the left and $I(x+\delta x)$ leaves on the right. The metal supplies $i\,\delta x$ from below, and the air passes no current. In the steady state no charge accumulates, so $I(x+\delta x)-I(x)=i\,\delta x$. Dividing by $\delta x$ and letting it shrink gives

$$\frac{dI}{dx}=i,\qquad\text{hence}\qquad -\kappa d\,\frac{d^2\bar\phi}{dx^2}=i .\tag{6}$$

This equation contains the mean potential $\bar\phi$, whereas the interface responds to the potential at the wall, $\phi(x,0)$. The difference must be found before the equation can be closed.

### The potential drop across the film

Charge conservation at each point of a uniform conductor requires $\partial^2\phi/\partial x^2+\partial^2\phi/\partial z^2=0$. If the potential changes little across the film, its curvature along $x$ is nearly the same at every height and may be replaced by that of the mean. With (6),

$$\frac{\partial^2\phi}{\partial z^2}\simeq-\frac{d^2\bar\phi}{dx^2}=\frac{i}{\kappa d}.$$

Integrate downward from the top, where $\partial\phi/\partial z=0$ because no current leaves:

$$\frac{\partial\phi}{\partial z}=-\frac i\kappa\left(1-\frac zd\right).$$

At $z=0$ this gives $-\kappa\,\partial\phi/\partial z=i$, which is the current delivered by the metal, so the sign is right. A second integration, upward from the wall, gives

$$\phi(x,0)-\phi(x,z)=\frac i\kappa\left(z-\frac{z^2}{2d}\right).\tag{7}$$

The whole drop, at $z=d$, is $id/(2\kappa)$. The overpotential is $\eta=iR$, so the drop relative to the overpotential is

$$\frac{id/(2\kappa)}{iR}=\frac{\varepsilon}{2},\qquad \varepsilon=\frac{d}{\kappa R}=\frac{d^2}{L^2}.\tag{8}$$

The last equality follows from $L^2=\kappa dR$. The parameter $\varepsilon$ thus decides whether the film is thin, and the replacement of one curvature by the other was in error by a relative amount of order $\varepsilon$.

The mean of (7) over the thickness is

$$\phi(x,0)-\bar\phi=\frac i\kappa\left(\frac d2-\frac d6\right)=\frac{id}{3\kappa}.$$

Define the mean overpotential $\bar\eta=\Phi-\bar\phi$. It exceeds the wall value by this amount:

$$\bar\eta=\eta+\frac{id}{3\kappa}=i\left(R+\frac{d}{3\kappa}\right).$$

On one metal $\Phi$ is constant, so $\bar\eta''=-\bar\phi''$, where primes denote derivatives in $x$. Equation (6) becomes

$$\kappa d\,\bar\eta''=i=\frac{\bar\eta}{R+d/(3\kappa)} .$$

Multiplying out, the squared decay length is $\kappa dR+d^2/3=L^2(1+\varepsilon/3)$. Its square root, to first order in $\varepsilon$, is

$$L\left(1+\frac{\varepsilon}{6}\right).\tag{9}$$

For $\varepsilon\ll1$ the correction can be dropped, wall and mean potentials need not be distinguished, and

$$\eta''=\frac{\eta}{L^2},\qquad L^2=\kappa dR.\tag{10}$$

The solutions are $e^{x/L}$ and $e^{-x/L}$. On a surface extending far to the right the growing one is excluded, which leaves $\eta=\eta_0e^{-x/L}$ and proves (1).

The square root expresses a competition between two paths. For unit width, a length $\ell$ of film has resistance $\ell/(\kappa d)$ to current running along it, while the metal below offers an exit of resistance $R/\ell$. The first grows with $\ell$ and the second falls. They are equal at $\ell^2=\kappa dR$. A better conducting or thicker film lets current travel further, and so does a surface that resists the passage of current more strongly.

### Two metals in contact

Let an anode with rest potential $E_a$ and resistance $R_a$ occupy $x<0$, and a cathode with $E_c$ and $R_c$ occupy $x>0$. Put $\Delta E=E_c-E_a>0$. Both metals are long compared with their decay lengths $L_a$ and $L_c$. Then

$$\eta=\eta_ae^{x/L_a}\ (x<0),\qquad \eta=\eta_ce^{-x/L_c}\ (x>0).$$

The solution potential $\phi=\Phi-\eta$ is continuous at the junction: $\Phi_a-\eta_a=\Phi_c-\eta_c$. Since $\Phi_a-\Phi_c=E_c-E_a$,

$$\eta_a-\eta_c=\Delta E.\tag{11}$$

The current along the film is $I=-\kappa d\,\phi'=\kappa d\,\eta'$. It too is continuous. Calling its value at the junction $I_g$, the galvanic current,

$$I_g=\frac{\kappa d\,\eta_a}{L_a}=-\frac{\kappa d\,\eta_c}{L_c}.\tag{12}$$

Hence $\eta_a=I_gL_a/(\kappa d)$ and $\eta_c=-I_gL_c/(\kappa d)$. Inserting these in (11) gives

$$I_g=\frac{\kappa d\,\Delta E}{L_a+L_c},\qquad \eta_a=\frac{L_a\Delta E}{L_a+L_c},\qquad \eta_c=-\frac{L_c\Delta E}{L_a+L_c}.\tag{13}$$

The anode overpotential is positive and the cathode overpotential negative. Current flows through the solution from anode to cathode and returns through the metal. Each side acts as a resistance $L/(\kappa d)$, and the two are in series.

The size of the net interface current density is greatest at the junction. On the anode it is $\eta_a/R_a=I_gL_a/(\kappa dR_a)=I_g/L_a$, and on the cathode its size is likewise $I_g/L_c$. The fraction of the cathode current that enters within a distance $x$ is $1-e^{-x/L_c}$, or 63% within one decay length.

If the cathode ends at a distance $W_c$ in an insulating edge, the condition there is $\eta'=0$. The solution is

$$\eta=\eta_c\frac{\cosh[(W_c-x)/L_c]}{\cosh(W_c/L_c)},\qquad I_g=\kappa d\,\eta'(0)=-\frac{\kappa d\,\eta_c}{L_c}\tanh\frac{W_c}{L_c}.$$

Compared with (12), $L_c$ has been replaced by $L_c\coth(W_c/L_c)$. The same replacement applies to an anode of width $W_a$, so

$$I_g=\frac{\kappa d\,\Delta E}{L_a\coth(W_a/L_a)+L_c\coth(W_c/L_c)}.\tag{14}$$

For wide strips each $\coth$ tends to one and (13) returns. For narrow strips $\coth(W/L)\to L/W$, and $L^2/(\kappa d)=R$ gives $I_g=\Delta E/(R_a/W_a+R_c/W_c)$. The film resistance has then dropped out, because the whole of each strip is polarised equally.

### Numbers for a joint

Take $\kappa=5$ S/m, $d=100$ µm, $R_a=500$ Ω cm² $=0.05$ Ω m², $R_c=2000$ Ω cm² $=0.20$ Ω m² and $\Delta E=20$ mV. The product $\kappa d$ is $5\times10^{-4}$ S, so

$$L_a=\sqrt{5\times10^{-4}\times0.05}\ \mathrm m=5.0\ \mathrm{mm},\qquad L_c=\sqrt{5\times10^{-4}\times0.20}\ \mathrm m=10.0\ \mathrm{mm}.$$

The cathode length is 1.0 cm. The galvanic current per metre of junction is

$$I_g=\frac{5\times10^{-4}\times0.020}{0.015}\ \mathrm{A/m}=0.667\ \mathrm{mA/m}.$$

The overpotentials at the junction divide as the lengths do: $\eta_a=6.67$ mV and $\eta_c=-13.33$ mV. The peak net current densities are $13.3$ µA/cm² on the anode and $-6.7$ µA/cm² on the cathode. If each metal is cut to a strip one decay length wide, $\coth1=1.313$ multiplies both lengths and the current falls to $0.508$ mA/m.

With the peak anode current, (7) gives a drop across the film of $id/(2\kappa)=0.1333\times10^{-4}/10$ V $=1.33$ µV. Relative to 6.67 mV this is $2\times10^{-4}$, which is $\varepsilon/2$ for the anode. The figure is an upper estimate, because (7) does not hold within a few film thicknesses of the junction, where $i$ changes sign. In the full two-dimensional potential the drop is 0.33 µV at the junction itself and reaches its largest value, 1.29 µV, about 0.15 mm into the anode.

## Second derivation: decaying modes of the film

The symbols are those of the first half. The film has conductivity $\kappa$ and thickness $d$, with metal at $z=0$ and air at $z=d$. The polarisation resistance is $R$, the solution potential is $\phi$, and its rest value above a given metal is $\Phi$. The overpotential is $\eta=\Phi-\phi(x,0)$, and the current density from metal to solution is $i=\eta/R$. Averaging over the thickness gave $L=\sqrt{\kappa dR}$, with a first correction factor $1+\varepsilon/6$, where $\varepsilon=d/(\kappa R)=d^2/L^2$. Two long metals, an anode $a$ and a cathode $c$ differing in rest potential by $\Delta E$, exchange the current $I_g=\kappa d\,\Delta E/(L_a+L_c)$ per unit length of junction.

The same decay length is now obtained from the full potential, without averaging and without supposing that the film is thin.

### The boundary-value problem

Let $u=\phi-\Phi$ above one uniform metal. Charge conservation and Ohm's law give

$$\frac{\partial^2u}{\partial x^2}+\frac{\partial^2u}{\partial z^2}=0.\tag{15}$$

No current crosses the upper surface, so $\partial u/\partial z=0$ at $z=d$. At the metal, the upward current density in the solution equals that delivered by the interface: $-\kappa\,\partial\phi/\partial z=(\Phi-\phi)/R=-u/R$. Cancelling the minus signs,

$$\frac{\partial u}{\partial z}=\frac{u}{\kappa R}\qquad(z=0).\tag{16}$$

Try a product $u=X(x)Z(z)$. Dividing (15) by $XZ$ gives $X''/X=-Z''/Z$. The left side depends on $x$ alone and the right side on $z$ alone, so both equal a constant $s$. Its sign follows from $Z''=-sZ$ on multiplying by $-Z$ and integrating by parts:

$$s\int_0^dZ^2dz=-\int_0^dZZ''dz=\int_0^dZ'^2dz+Z(0)Z'(0)=\int_0^dZ'^2dz+\frac{Z(0)^2}{\kappa R}.$$

The boundary term at $z=d$ vanished because $Z'(d)=0$. The right side is positive: it could vanish only if $Z$ were constant and zero at the wall, but then $Z$ would be zero everywhere. We may therefore write $s=q^2$ with $q>0$. Along the film $X''=q^2X$, so the disturbance decays as $e^{-qx}$ and does not oscillate.

### The decay condition

The solution of $Z''=-q^2Z$ with zero slope at the top is

$$Z(z)=\cos[q(d-z)],\qquad Z'(z)=q\sin[q(d-z)].$$

Condition (16) then reads $q\sin(qd)=\cos(qd)/(\kappa R)$. Multiplying by $d/\cos(qd)$, and writing $y=qd$,

$$y\tan y=\frac{d}{\kappa R}=\varepsilon.\tag{17}$$

Between $0$ and $\pi/2$ the left side rises steadily from zero to infinity, so there is one root, $y_0$. There is one further root $y_n$ between each $n\pi$ and $n\pi+\pi/2$, for $n=1,2,\dots$. In the remaining intervals the tangent is negative and no root exists. The smallest root gives the slowest decay.

For a thin film $y_0$ is small. Using $\tan y=y+y^3/3+\dots$ in (17),

$$y_0^2\left(1+\frac{y_0^2}{3}+\dots\right)=\varepsilon .$$

At leading order $y_0^2=\varepsilon$. Putting this into the bracket gives $y_0^2=\varepsilon(1-\varepsilon/3)$ to the next order. The decay length is $1/q_0=d/y_0$, and $d/\sqrt\varepsilon=L$, so

$$\frac1{q_0}\simeq L\left(1-\frac\varepsilon3\right)^{-1/2}\simeq L\left(1+\frac\varepsilon6\right).\tag{18}$$

This is again $L=\sqrt{\kappa dR}$, with the same first correction as the averaged balance gave.

For a thick film, $\varepsilon\gg1$, the root approaches $\pi/2$ and

$$\frac1{q_0}\to\frac{2d}{\pi}.\tag{19}$$

The interface resistance is then negligible beside that of the solution, the wall is held at $\Phi$, and $R$ no longer affects the decay length. Formula (1) fails here because it predicts $L=d/\sqrt\varepsilon$, much shorter than the true length.

Both limits were compared with eigenvalues computed from a polynomial expansion of $Z$. At $\varepsilon=0.01$, $0.1$ and $1$ the ratio of decay length to $L$ differed from $1+\varepsilon/6$ by less than $0.01\varepsilon^2$. At $\varepsilon=100$ the length agreed with $2d/\pi$ to within 2%.

Both the averaged charge balance and the slowest mode of the full potential give the thin-film decay length $L=\sqrt{\kappa dR}$, with the same first correction factor $1+\varepsilon/6$. It remains to show why the other modes hardly matter in a thin film, to compare what the two derivations assume, and to set the model beside nonlinear kinetics and a real joint.
